**Silicon sites in SiC polytypes: symmetry search and a two-level donor example**

The program confirms that 4H, 6H and 15R SiC have 2, 3 and 5 symmetry-inequivalent silicon sites. The number of sites is the smallest layer shift $r$ for which the stacking steps obey $s_{m+r}=e\,s_m$, where $s_m=\pm1$ is the step from layer $m$ to $m+1$ and $e=\pm1$. It asserts this rule against a search for symmetry operations on integer atomic coordinates, for 682 stacking sequences of two to ten layers. For the 58 of these that are smallest cells with a $6_3$ axis, it asserts that an $n$-layer cell has $n/2$ sites. It also asserts that shells of carbon neighbours within 1.2 nm separate the same classes in 4H, 6H and 15R, and that 3C has one site without a $6_3$ axis. With carbon removed, the counts become 2, 2 and 3. For $10^{17}$ cm$^{-3}$ phosphorus in 4H at 300 K, with rough donor energies of 60 and 120 meV, the output gives $7.35\times10^{16}$ electrons per cm$^3$, against $7.83\times10^{16}$ for a single mean level. The effective density of states is asserted against a direct integral over anisotropic momentum space, and the printed changes size the neglected effects.

## Check in Python

```python
"""Symmetry-inequivalent silicon sites in SiC polytypes.

Result under test: 4H, 6H and 15R SiC have 2, 3 and 5 Si sites. The number
of sites is the smallest layer shift r with s[m+r] = e*s[m] for all m, where
s[m] = +1 or -1 is the stacking step from bilayer m to m+1 and e = +1 or -1.
If the smallest hexagonal cell has n layers and a 6_3 axis, there are n/2.

Coordinates are exact integers: x, y in thirds of a1, a2 (120 degrees apart),
z in quarters of the bilayer height. Layer letters A, B, C are k = 0, 1, 2 at
(k, 2k) modulo 3. Si sits at z = 4m and its vertical C neighbour at 4m + 3.
The example treats phosphorus donors on the two Si sites of 4H-SiC.
"""
from collections import Counter
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

METRIC = np.array([[2, -1], [-1, 2]])
IN_PLANE = []
for entries in product((-1, 0, 1), repeat=4):
    matrix = np.array(entries).reshape(2, 2)
    if np.array_equal(matrix.T @ METRIC @ matrix, METRIC):
        IN_PLANE.append(entries)
assert len(IN_PLANE) == 12


def space_group(letters, with_carbon=True):
    """All operations (in-plane matrix, z sign, translation), by search."""
    n = len(letters)
    atoms = [(0, k, 2 * k % 3, 4 * m) for m, k in enumerate(letters)]
    if with_carbon:
        atoms += [(1, k, 2 * k % 3, (4 * m + 3) % (4 * n))
                  for m, k in enumerate(letters)]
    occupied = set(atoms)
    x0, y0 = atoms[0][1:3]
    found = []
    for (a, b, c, d), sign in product(IN_PLANE, (1, -1)):
        for m, k in enumerate(letters):
            tx = (k - a * x0 - b * y0) % 3
            ty = (2 * k - c * x0 - d * y0) % 3
            tz = 4 * m
            if all((sp, (a * x + b * y + tx) % 3, (c * x + d * y + ty) % 3,
                    (sign * z + tz) % (4 * n)) in occupied
                   for sp, x, y, z in atoms):
                found.append(((a, b, c, d), sign, (tx, ty, tz)))
    return found


def silicon_orbits(group, n):
    return {frozenset((sign * m + t[2] // 4) % n for _, sign, t in group)
            for m in range(n)}


def screw_operations(group, n):
    return [(M, t) for M, sign, t in group
            if sign == 1 and M[0] + M[3] == 1
            and M[0] * M[3] - M[1] * M[2] == 1 and t[2] == 2 * n]


def smallest_shift(steps):
    n = len(steps)
    for r in range(1, n + 1):
        for e in (1, -1):
            if all(steps[(m + r) % n] == e * steps[m] for m in range(n)):
                return r


def letters_from_steps(steps):
    letters = [0]
    for step in steps[:-1]:
        letters.append((letters[-1] + step) % 3)
    return letters


# Shift rule and screw theorem against the coordinate search, all stackings
stackings_tested = 0
screw_cells_tested = 0
for n in range(2, 11):
    for steps in product((1, -1), repeat=n):
        if sum(steps) % 3:
            continue
        group = space_group(letters_from_steps(steps))
        count = len(silicon_orbits(group, n))
        assert count == smallest_shift(steps)
        stackings_tested += 1
        shorter = any(M == (1, 0, 0, 1) and sign == 1 and t[:2] == (0, 0)
                      and t[2] != 0 for M, sign, t in group)
        if screw_operations(group, n) and not shorter:
            assert 2 * count == n
            screw_cells_tested += 1
assert screw_cells_tested > 10

# The three polytypes, with rough lattice dimensions
a_nm, layer_nm = 0.308, 0.252
cutoff_nm = 1.2


def carbon_shells(letters, m):
    """Number of C atoms at each distance from the Si of layer m."""
    n, shells = len(letters), Counter()
    for j in range(-7, 8):
        dk = letters[(m + j) % n] - letters[m]
        for i1, i2 in product(range(-8, 9), repeat=2):
            u, v = dk / 3 + i1, 2 * dk / 3 + i2
            r = np.sqrt(a_nm**2 * (u * u + v * v - u * v)
                        + (layer_nm * (j + 0.75))**2)
            if r < cutoff_nm:
                shells[round(float(r), 6)] += 1
    return shells


def first_difference(one, two):
    return min(r for r in set(one) | set(two) if one[r] != two[r])


print(f"Stackings tested up to 10 layers: {stackings_tested}")
print(f"Smallest cells with 6_3 axis tested: {screw_cells_tested}")
print(f"Rough in-plane lattice constant: {a_nm:.3f} nm")
print(f"Rough bilayer height: {layer_nm:.3f} nm")
polytypes = {"4H": (1, 1, -1, -1), "6H": (1, 1, 1, -1, -1, -1),
             "15R": (1, 1, 1, -1, -1) * 3}
expected_sites = {"4H": 2, "6H": 3, "15R": 5}
expected_bare = {"4H": 2, "6H": 2, "15R": 3}
for name, steps in polytypes.items():
    n = len(steps)
    letters = letters_from_steps(steps)
    group = space_group(letters)
    orbits = silicon_orbits(group, n)
    assert len(orbits) == expected_sites[name]
    assert len({len(orbit) for orbit in orbits}) == 1
    assert all(sign == 1 for _, sign, _ in group)
    bare = silicon_orbits(space_group(letters, False), n)
    assert len(bare) == expected_bare[name]
    # Every lattice vector leaving the basal plane is longer than a
    lengths = []
    for M, sign, t in group:
        if M == (1, 0, 0, 1):
            height = (t[2] // 4 or n) * layer_nm
            for i1, i2 in product(range(-2, 3), repeat=2):
                u, v = t[0] / 3 + i1, t[1] / 3 + i2
                lengths.append(np.sqrt(a_nm**2 * (u*u + v*v - u*v)
                                       + height**2))
    assert min(lengths) > a_nm
    # Neighbour shells separate exactly the symmetry classes
    shells = [carbon_shells(letters, m) for m in range(n)]
    for p, q in product(range(n), repeat=2):
        same_orbit = any(p in orbit and q in orbit for orbit in orbits)
        assert (shells[p] == shells[q]) == same_orbit
    representatives = sorted(min(orbit) for orbit in orbits)
    differences = [first_difference(shells[p], shells[q])
                   for p in representatives for q in representatives if p < q]
    kinds = "".join("h" if steps[m - 1] != steps[m] else "k"
                    for m in representatives)
    screws = screw_operations(group, n)
    if name == "15R":
        assert not screws
        # No operation of any kind exchanges the two stacking directions
        assert all((M[0] + 2 * M[1]) % 3 == 1 for M, _, _ in group)
        axis = "none"
    else:
        assert screws
        M, t = screws[0]
        point = np.linalg.solve(np.eye(2) - np.array(M).reshape(2, 2), t[:2])
        k_axis = int(round(point[0])) % 3
        assert int(round(point[1])) % 3 == 2 * k_axis % 3
        assert k_axis == -(letters[0] + letters[n // 2]) % 3
        axis = "through " + "ABC"[k_axis]
    print(f"{name} stacking: {''.join('ABC'[k] for k in letters)}")
    print(f"{name} operations per hexagonal cell: {len(group)}; "
          f"6_3 axis: {axis}")
    print(f"{name} inequivalent Si sites: {len(orbits)}; "
          f"types in layer order: {kinds}")
    print(f"{name} classes of bare Si sublattice: {len(bare)}")
    print(f"{name} shortest out-of-plane lattice vector: "
          f"{min(lengths):.3f} nm")
    print(f"{name} C shells first differ, nearest and farthest pair: "
          f"{min(differences):.3f}, {max(differences):.3f} nm")
cubic_sites = len(silicon_orbits(space_group([0, 1, 2]), 3))
assert cubic_sites == 1 and not screw_operations(space_group([0, 1, 2]), 3)
print(f"3C inequivalent Si sites (no 6_3 axis): {cubic_sites}")

# Phosphorus on the two Si sites of 4H-SiC: rough typical parameters
donors = 1e17                       # cm^-3
energies = np.array([0.060, 0.120])  # eV, hexagonal and cubic site
masses = np.array([0.58, 0.31, 0.33])
valleys, permittivity, second_band = 3, 9.8, 0.12


def thermal_energy(T):
    return const.k * T / const.e


def band_density(T):
    mass = np.prod(masses)**(1 / 3) * const.m_e
    return (2 * valleys * (2 * np.pi * mass * const.k * T / const.h**2)**1.5
            * 1e-6)


def ionized(n, T, levels, g):
    return 1 / (1 + g * n / band_density(T) * np.exp(levels
                                                  / thermal_energy(T)))


def electrons(T=300.0, levels=energies, g=2, share=(0.5, 0.5), acceptors=0.0):
    weights = np.array(share)
    return donors * brentq(
        lambda x: x + acceptors / donors
        - np.sum(weights * ionized(x * donors, T, levels, g)), 1e-9, 1.0)


# Band density from an explicit integral over anisotropic k space
integral = 1.0
for mass in masses:
    width = np.sqrt(mass * const.m_e * const.k * 300) / const.hbar
    k_grid = np.linspace(-10 * width, 10 * width, 2001)
    boltzmann = np.exp(-const.hbar**2 * k_grid**2
                       / (2 * mass * const.m_e * const.k * 300))
    integral *= np.sum(boltzmann) * (k_grid[1] - k_grid[0])
explicit_density = 2 * valleys * integral / (2 * np.pi)**3 * 1e-6
assert abs(explicit_density / band_density(300) - 1) < 1e-8

n_two = electrons()
n_mean = electrons(levels=np.full(2, energies.mean()))
fractions = ionized(n_two, 300, energies, 2)


def fermi_density(eta):
    value = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60,
                 epsabs=1e-13, epsrel=1e-10, limit=200)[0]
    return band_density(300) * 2 / np.sqrt(np.pi) * value


eta = brentq(lambda y: fermi_density(y) / donors - np.mean(
    1 / (1 + 2 * np.exp(y + energies / thermal_energy(300)))), -15, 2)
n_fermi = fermi_density(eta)
# Boltzmann statistics should err by a relative amount of order n/Nc
assert abs(n_fermi / n_two - 1) < n_two / band_density(300)
assert n_two < n_mean

cell_volume = np.sqrt(3) / 2 * a_nm**2 * 4 * layer_nm * 1e-21
silicon_density = 4 / cell_volume
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity)  # V m
lowering = coulomb * (donors * 1e6)**(1 / 3)
radius = coulomb / (2 * energies[0])
mott = (0.25 / radius)**3 * 1e-6

print(f"4H Si atom density: {silicon_density:.3e} cm^-3")
print(f"Phosphorus density: {donors:.1e} cm^-3; "
      f"fraction of Si sites: {donors / silicon_density:.2e}")
print(f"Rough donor energies h, k: {energies[0]*1e3:.0f}, "
      f"{energies[1]*1e3:.0f} meV")
print(f"Rough masses: {masses[0]}, {masses[1]}, {masses[2]} m_e; "
      f"valleys: {valleys}")
print(f"Rough relative permittivity: {permittivity}")
print(f"Thermal energy at 300 K: {thermal_energy(300)*1e3:.2f} meV")
print(f"Band density Nc at 300 K: {band_density(300):.3e} cm^-3")
print(f"Electrons, two sites, g=2, 300 K: {n_two:.3e} cm^-3")
print(f"Ionized fraction h, k: {fractions[0]:.3f}, {fractions[1]:.3f}")
print(f"Electrons, single mean level: {n_mean:.3e} cm^-3")
print("Neglected effects, change of electron density at 300 K:")
changes = {
    "Fermi statistics": n_fermi,
    "valley degeneracy bound g=6": electrons(g=6),
    "5 percent compensation": electrons(acceptors=0.05 * donors),
    "60:40 occupation favouring h": electrons(share=(0.6, 0.4)),
    "donor energy lowering": electrons(levels=energies - lowering)}
for label, value in changes.items():
    print(f"  {label}: {100 * (value / n_two - 1):+.2f} %")
print(f"Donor energy lowering estimate: {lowering*1e3:.2f} meV")
print(f"Second band, rough {second_band*1e3:.0f} meV up, relative "
      f"population: {100*np.exp(-second_band/thermal_energy(300)):.2f} %")
print(f"Donor radius estimate (h): {radius*1e9:.2f} nm; "
      f"Mott density: {mott:.2e} cm^-3")
print(f"Electrons at 450 K: {electrons(T=450.0):.3e} cm^-3")
print("verified")
```

Output:

```
Stackings tested up to 10 layers: 682
Smallest cells with 6_3 axis tested: 58
Rough in-plane lattice constant: 0.308 nm
Rough bilayer height: 0.252 nm
4H stacking: ABCB
4H operations per hexagonal cell: 12; 6_3 axis: through B
4H inequivalent Si sites: 2; types in layer order: hk
4H classes of bare Si sublattice: 2
4H shortest out-of-plane lattice vector: 1.008 nm
4H C shells first differ, nearest and farthest pair: 0.315, 0.315 nm
6H stacking: ABCACB
6H operations per hexagonal cell: 12; 6_3 axis: through A
6H inequivalent Si sites: 3; types in layer order: hkk
6H classes of bare Si sublattice: 2
6H shortest out-of-plane lattice vector: 1.512 nm
6H C shells first differ, nearest and farthest pair: 0.315, 0.567 nm
15R stacking: ABCACBCABACABCB
15R operations per hexagonal cell: 18; 6_3 axis: none
15R inequivalent Si sites: 5; types in layer order: hkkhk
15R classes of bare Si sublattice: 3
15R shortest out-of-plane lattice vector: 1.272 nm
15R C shells first differ, nearest and farthest pair: 0.315, 0.693 nm
3C inequivalent Si sites (no 6_3 axis): 1
4H Si atom density: 4.830e+22 cm^-3
Phosphorus density: 1.0e+17 cm^-3; fraction of Si sites: 2.07e-06
Rough donor energies h, k: 60, 120 meV
Rough masses: 0.58, 0.31, 0.33 m_e; valleys: 3
Rough relative permittivity: 9.8
Thermal energy at 300 K: 25.85 meV
Band density Nc at 300 K: 1.834e+19 cm^-3
Electrons, two sites, g=2, 300 K: 7.352e+16 cm^-3
Ionized fraction h, k: 0.924, 0.546
Electrons, single mean level: 7.828e+16 cm^-3
Neglected effects, change of electron density at 300 K:
  Fermi statistics: -0.03 %
  valley degeneracy bound g=6: -20.34 %
  5 percent compensation: -5.57 %
  60:40 occupation favouring h: +4.33 %
  donor energy lowering: +4.59 %
Donor energy lowering estimate: 6.82 meV
Second band, rough 120 meV up, relative population: 0.96 %
Donor radius estimate (h): 1.22 nm; Mott density: 8.51e+18 cm^-3
Electrons at 450 K: 9.328e+16 cm^-3
verified
```
